# Conformal Film in a V-Shaped Groove: Geometry and Front Tracking: test program

```python
"""Conformal film in a sharp V groove: apex height = thickness / sin(half-angle).

The half-angle is measured from the vertical axis to either wall. Lengths are
in nm. A marker front with loop removal is compared with the distance
definition of a conformal film. Bottom rounding, finite precursor size,
geometry errors and precursor supply are also examined.
"""
import numpy as np
from scipy.optimize import brentq
from scipy import constants as const


def sample_corners(corners, spacing):
    """Place markers along straight lines joining the corners."""
    pieces = []
    for start, end in zip(corners[:-1], corners[1:]):
        count = max(1, int(np.ceil(np.linalg.norm(end - start) / spacing)))
        fractions = np.arange(count)[:, None] / count
        pieces.append(start + fractions * (end - start))
    return np.vstack(pieces + [corners[-1:]])


def make_groove(angle, depth, spacing=0.5, flat=20.0):
    half_width = depth * np.tan(angle)
    corners = np.array([[-half_width - flat, depth], [-half_width, depth],
                        [0.0, 0.0], [half_width, depth],
                        [half_width + flat, depth]])
    return sample_corners(corners, spacing)


def cross2(a, b):
    return a[..., 0] * b[..., 1] - a[..., 1] * b[..., 0]


def move_front(points, distance):
    """Move segments to their left (gas) side; loops may be produced."""
    tangent = np.diff(points, axis=0)
    tangent /= np.linalg.norm(tangent, axis=1)[:, None]
    normal = np.column_stack([-tangent[:, 1], tangent[:, 0]])
    moved = [points[0] + distance * normal[0]]
    for k in range(1, len(points) - 1):
        before, after = normal[k - 1], normal[k]
        turn = np.arctan2(cross2(before, after), before @ after)
        if abs(turn) < np.radians(15):
            shift = (before + after) / (1 + before @ after)
            moved.append(points[k] + distance * shift)
        elif turn > 0:
            moved.append(points[k] + distance * before)
            moved.append(points[k] + distance * after)
        else:
            pieces = int(np.ceil(abs(turn) / np.radians(5)))
            first = np.arctan2(before[1], before[0])
            for direction in first + np.linspace(0, turn, pieces + 1):
                unit = np.array([np.cos(direction), np.sin(direction)])
                moved.append(points[k] + distance * unit)
    moved.append(points[-1] + distance * normal[-1])
    return np.array(moved)


def remove_loops(points):
    """Follow the chain and jump across each self-intersection."""
    start_points = points[:-1]
    step = np.diff(points, axis=0)
    length = np.linalg.norm(step, axis=1)
    first, second = step[:, None, :], step[None, :, :]
    offset = start_points[None, :, :] - start_points[:, None, :]
    determinant = cross2(first, second)
    valid = np.abs(determinant) > 1e-9 * length[:, None] * length[None, :]
    safe = np.where(valid, determinant, 1.0)
    s = cross2(offset, second) / safe
    u = cross2(offset, first) / safe
    index = np.arange(len(step))
    eps = 1e-9
    hit = (valid & (s >= -eps) & (s <= 1 + eps) & (u >= -eps)
           & (u <= 1 + eps) & (index[None, :] >= index[:, None] + 2))
    result, i, begin = [points[0]], 0, -1.0
    while i < len(step):
        candidates = np.flatnonzero(hit[i] & (s[i] > begin))
        if len(candidates):
            j = candidates[np.argmin(s[i, candidates])]
            result.append(start_points[i] + s[i, j] * step[i])
            begin, i = u[i, j], j
        else:
            result.append(points[i + 1])
            i, begin = i + 1, -1.0
    clean = [result[0]]
    for point in result[1:]:
        if np.linalg.norm(point - clean[-1]) > 1e-7:
            clean.append(point)
    return np.array(clean)


def track(surface, thickness, steps):
    front, heights = surface.copy(), []
    for _ in range(steps):
        front = remove_loops(move_front(front, thickness / steps))
        heights.append(front[:, 1].min())
    return front, np.array(heights)


def axis_distance(height, surface):
    """Shortest distance from an axis point to a chain of segments."""
    step = np.diff(surface, axis=0)
    relative = np.array([0.0, height]) - surface[:-1]
    fraction = np.sum(relative * step, axis=1) / np.sum(step**2, axis=1)
    nearest = np.clip(fraction, 0, 1)[:, None] * step
    return np.linalg.norm(relative - nearest, axis=1).min()


def apex_from_distance(surface, thickness):
    return brentq(lambda z: axis_distance(z, surface) - thickness,
                  surface[:, 1].min(), 300.0, xtol=1e-11)


angle_deg, depth, thickness, cycles = 5.0, 100.0, 1.0, 10
angle = np.radians(angle_deg)
sine, cosine, tangent = np.sin(angle), np.cos(angle), np.tan(angle)
surface = make_groove(angle, depth)
apex_formula = thickness / sine
apex_distance = apex_from_distance(surface, thickness)
front, history = track(surface, thickness, cycles)
apex_tracked = history[-1]
assert abs(apex_distance - apex_formula) < 1e-8
assert abs(apex_tracked - apex_distance) < 1e-6
assert abs(front[np.argmin(front[:, 1]), 0]) < 1e-6

# Vary angle, marker spacing and number of growth steps.
largest_error = 0.0
for test_deg in (5, 10, 30, 45):
    for spacing in (0.31, 0.5):
        test_surface = make_groove(np.radians(test_deg), 40.0, spacing)
        reference = apex_from_distance(test_surface, 1.0)
        assert abs(reference - 1 / np.sin(np.radians(test_deg))) < 1e-8
        for steps in (1, 7, 10):
            result = track(test_surface, 1.0, steps)[1][-1]
            largest_error = max(largest_error, abs(result - reference))
assert largest_error < 1e-6

# An unclipped front contains a loop and has the wrong lowest point.
raw_front = move_front(surface, thickness)
raw_lowest = raw_front[:, 1].min()
clipped_once = remove_loops(raw_front)
assert abs(raw_lowest - thickness * sine) < 1e-9
removed_markers = len(raw_front) - len(clipped_once)
assert removed_markers > 0

# Locate the nearest wall point numerically from the distance definition.
wall_position = np.linspace(0, depth / cosine, 200001)
wall_distance = np.hypot(wall_position * sine,
                         apex_distance - wall_position * cosine)
consumed_wall = wall_position[np.argmin(wall_distance)]
assert abs(consumed_wall - thickness / tangent) < 0.001

# Deposited area from the tracked polygon.
polygon = np.vstack([surface, front[::-1]])
area = abs(np.sum(cross2(polygon, np.roll(polygon, -1, axis=0)))) / 2
initial_length = np.linalg.norm(np.diff(surface, axis=0), axis=1).sum()
area_formula = (thickness * initial_length - thickness**2 / tangent
                + thickness**2 * (np.pi / 2 - angle))
assert abs(area - area_formula) < 0.01  # rims are polygons, not exact arcs

# Check the limit of the wall law and the later rim-controlled law.
limit_thickness = depth * tangent / cosine
for test_thickness in (8.0, 0.999 * limit_thickness):
    assert abs(apex_from_distance(surface, test_thickness)
               - test_thickness / sine) < 1e-7
for test_thickness in (1.001 * limit_thickness, 10.0):
    late_height = depth + np.sqrt(test_thickness**2 - (depth * tangent)**2)
    assert abs(apex_from_distance(surface, test_thickness)
               - late_height) < 1e-7
assert abs(track(surface, 8.0, 16)[1][-1] - 8.0 / sine) < 1e-6

# Sensitivities by finite differences of the distance solution.
dt = 1e-4
thickness_slope = (apex_from_distance(surface, thickness + dt)
                   - apex_from_distance(surface, thickness - dt)) / (2 * dt)
da = 1e-5
angle_slope = (apex_from_distance(make_groove(angle + da, depth), thickness)
               - apex_from_distance(make_groove(angle - da, depth), thickness)
               ) / (2 * da)
assert abs(thickness_slope - 1 / sine) < 1e-4
assert abs(angle_slope + thickness * cosine / sine**2) < 0.001
apex_narrow = apex_from_distance(make_groove(np.radians(4.5), depth), 1.0)
apex_wide = apex_from_distance(make_groove(np.radians(5.5), depth), 1.0)


def rounded_rise(radius, film):
    """Rise of a circular bottom tangent to the two straight walls."""
    theta = np.linspace(-(np.pi / 2 - angle), np.pi / 2 - angle, 4001)
    arc = np.column_stack([radius * np.sin(theta),
                           radius / sine - radius * np.cos(theta)])
    half_width = depth * tangent
    rounded = np.vstack([[-half_width - 20, depth], [-half_width, depth], arc,
                         [half_width, depth], [half_width + 20, depth]])
    return apex_from_distance(rounded, film) - rounded[:, 1].min()


for radius, film in ((0.5, 0.3), (0.5, 1.0), (0.8, 2.0), (5.0, 1.0)):
    expected = film if film <= radius else radius + (film - radius) / sine
    assert abs(rounded_rise(radius, film) - expected) < 1e-4
rise_small_radius = rounded_rise(0.5, thickness)
rise_large_radius = rounded_rise(5.0, thickness)

# Hard-sphere precursor: only wall points at or above its contact can grow.
molecule_radius = 0.3
height_grid = np.arange(0, 40, 0.005)
half_gap = height_grid * tangent


def sphere_contact(gap):
    cap = np.sqrt(np.maximum(molecule_radius**2 - gap**2, 0))
    center = np.where(gap < molecule_radius, height_grid + cap, -np.inf)
    return height_grid[np.argmax(center)]


first_contact = sphere_contact(half_gap)
growth_steps = 2000
for _ in range(growth_steps):
    reachable = height_grid >= sphere_contact(half_gap)
    half_gap[reachable] -= thickness / growth_steps / cosine
last_contact = sphere_contact(half_gap)
seam_width = 2 * np.interp(8.0, height_grid, half_gap)
contact_formula = molecule_radius * cosine**2 / sine
assert abs(first_contact - contact_formula) < 0.02
assert abs(last_contact - contact_formula - apex_formula) < 0.05
assert abs(seam_width - 2 * molecule_radius * cosine) < 0.015
upper = height_grid > 20
slope, intercept = np.polyfit(height_grid[upper], half_gap[upper], 1)
extrapolated_apex = -intercept / slope
assert abs(extrapolated_apex - apex_formula) < 1e-6

# Lower bound on exposure time: every entering molecule is taken to stick.
temperature, pressure_torr, pulse = 473.0, 0.1, 0.1
precursor_mass_u, oxide_density, oxide_molar_mass = 72.09, 3.0, 101.96
sites = (2 * oxide_density * 1e-21 * const.N_A / oxide_molar_mass
         * thickness / cycles)
mass = precursor_mass_u * const.atomic_mass
flux = (pressure_torr * const.torr
        / np.sqrt(2 * np.pi * mass * const.k * temperature)) * 1e-18
inside = np.abs(surface[:, 0]) <= depth * tangent + 1e-9
wall_length = np.linalg.norm(np.diff(surface[inside], axis=0), axis=1).sum()
opening = np.ptp(surface[inside, 0])
area_ratio = wall_length / opening
assert abs(area_ratio - 1 / sine) < 1e-8
minimum_time = sites * area_ratio / flux
assert minimum_time < pulse

print(f"Half-angle: {angle_deg:.1f} degrees")
print(f"Groove depth: {depth:.1f} nm")
print(f"Groove opening: {opening:.2f} nm")
print(f"Film thickness: {thickness:.2f} nm")
print(f"Number of cycles: {cycles}")
print(f"Growth per cycle: {thickness / cycles:.2f} nm")
print(f"sin(half-angle): {sine:.6f}")
print(f"Apex from formula: {apex_formula:.4f} nm")
print(f"Apex from distance: {apex_distance:.4f} nm")
print(f"Apex from front tracking: {apex_tracked:.4f} nm")
for cycle in (1, 2, 5, 10):
    print(f"Tracked apex after cycle {cycle}: {history[cycle - 1]:.4f} nm")
print(f"Largest tracking error in tests: {largest_error:.1e} nm")
print(f"Lowest unclipped marker: {raw_lowest:.4f} nm")
print(f"Net markers removed in one 1 nm step: {removed_markers}")
print(f"Wall length consumed per side: {consumed_wall:.3f} nm")
print(f"Initial profile length with flats: {initial_length:.3f} nm")
print(f"Deposited area, tracked: {area:.3f} nm^2")
print(f"Deposited area, formula: {area_formula:.3f} nm^2")
print(f"Wall-law limiting thickness: {limit_thickness:.3f} nm")
print(f"Apex rise per film thickness: {thickness_slope:.3f} nm/nm")
print(f"Apex change for +0.05 nm film: {0.05 * thickness_slope:.3f} nm")
print(f"Apex slope with angle: {np.radians(angle_slope):.3f} nm/degree")
print(f"Apex at 4.5 degrees: {apex_narrow:.3f} nm")
print(f"Apex at 5.5 degrees: {apex_wide:.3f} nm")
print(f"Rise for 0.5 nm bottom radius: {rise_small_radius:.3f} nm")
print(f"Rise for 5 nm bottom radius: {rise_large_radius:.3f} nm")
print(f"Rough precursor radius: {molecule_radius:.2f} nm")
print(f"First hard-sphere contact height: {first_contact:.2f} nm")
print(f"Final hard-sphere contact height: {last_contact:.2f} nm")
print(f"Hard-sphere seam width, continuous growth: {seam_width:.2f} nm")
print(f"Extrapolated film-wall apex: {extrapolated_apex:.3f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Precursor pressure: {pressure_torr:.2f} Torr")
print(f"Precursor molar mass: {precursor_mass_u:.2f} g/mol")
print(f"Rough oxide density: {oxide_density:.1f} g/cm^3")
print(f"Oxide molar mass: {oxide_molar_mass:.2f} g/mol")
print(f"Aluminium uptake per cycle: {sites:.2f} atoms/nm^2")
print(f"Precursor flux: {flux:.3e} molecules/(nm^2 s)")
print(f"Wall-to-opening length ratio: {area_ratio:.3f}")
print(f"Minimum supply time: {1000 * minimum_time:.3f} ms")
print(f"Comparison pulse length: {1000 * pulse:.0f} ms")
print("tests ok")
```

It prints:

```
Half-angle: 5.0 degrees
Groove depth: 100.0 nm
Groove opening: 17.50 nm
Film thickness: 1.00 nm
Number of cycles: 10
Growth per cycle: 0.10 nm
sin(half-angle): 0.087156
Apex from formula: 11.4737 nm
Apex from distance: 11.4737 nm
Apex from front tracking: 11.4737 nm
Tracked apex after cycle 1: 1.1474 nm
Tracked apex after cycle 2: 2.2947 nm
Tracked apex after cycle 5: 5.7369 nm
Tracked apex after cycle 10: 11.4737 nm
Largest tracking error in tests: 1.1e-12 nm
Lowest unclipped marker: 0.0872 nm
Net markers removed in one 1 nm step: 45
Wall length consumed per side: 11.430 nm
Initial profile length with flats: 240.764 nm
Deposited area, tracked: 230.818 nm^2
Deposited area, formula: 230.817 nm^2
Wall-law limiting thickness: 8.782 nm
Apex rise per film thickness: 11.474 nm/nm
Apex change for +0.05 nm film: 0.574 nm
Apex slope with angle: -2.289 nm/degree
Apex at 4.5 degrees: 12.745 nm
Apex at 5.5 degrees: 10.433 nm
Rise for 0.5 nm bottom radius: 6.237 nm
Rise for 5 nm bottom radius: 1.000 nm
Rough precursor radius: 0.30 nm
First hard-sphere contact height: 3.42 nm
Final hard-sphere contact height: 14.89 nm
Hard-sphere seam width, continuous growth: 0.60 nm
Extrapolated film-wall apex: 11.474 nm
Temperature: 473 K
Precursor pressure: 0.10 Torr
Precursor molar mass: 72.09 g/mol
Rough oxide density: 3.0 g/cm^3
Oxide molar mass: 101.96 g/mol
Aluminium uptake per cycle: 3.54 atoms/nm^2
Precursor flux: 1.902e+05 molecules/(nm^2 s)
Wall-to-opening length ratio: 11.474
Minimum supply time: 0.214 ms
Comparison pulse length: 100 ms
tests ok
```
